**Two-current resistivity with spin mixing**

The program tests $\rho=[r_\uparrow r_\downarrow+m(r_\uparrow+r_\downarrow)]/(r_\uparrow+r_\downarrow+4m)$, where $r_\uparrow$ and $r_\downarrow$ measure momentum lost to the lattice by each spin channel and $m$ measures momentum exchanged between them. It solves the two balances symbolically and asserts the independent-channel limit, the strong-mixing limit and the leading corrections. A Boltzmann solution on a discretized Fermi sphere agrees with the formula for forward-weighted flips, and it confirms that isotropic flips give no mixing resistivity. Further assertions cover the minimum of the heat, the slope $d\rho/dm=p^2$ with $p$ the current polarization, and the extension to unequal spin densities. For $r_\uparrow=15$, $r_\downarrow=75$ and $m=10$ microohm cm, the output gives $\rho=15.58$ microohm cm, between the limits 12.50 and 22.50. A layered Boltzmann calculation is asserted to approach the correct thin-layer and thick-layer limits. In that idealized stack, the magnetoresistance falls from 44% for vanishingly thin layers to 24% for layers 2 nm thick.

## Verification by program

```python
"""
Two-current model of a ferromagnet with spin mixing.
Result under test:
  rho = [r_up*r_down + m*(r_up+r_down)] / (r_up+r_down+4*m)
r_up, r_down: resistivities for momentum lost to the lattice by each spin
m: resistivity for momentum exchanged between spins
rho: field divided by total current density
Equal densities and Fermi surfaces are assumed except where stated.
Resistivities are in microohm cm and lengths in nm in the example.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, hbar
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar


def rho_formula(r_up, r_down, m):
    return (r_up*r_down + m*(r_up + r_down))/(r_up + r_down + 4*m)


# Symbolic solution of the two balances, followed by both limits.
a, b, q, field = sp.symbols("a b q field", positive=True)
ju, jd = sp.symbols("ju jd")
solution = sp.solve(
    [a*ju + q*(ju-jd) - field, b*jd + q*(jd-ju) - field],
    [ju, jd], dict=True)[0]
rho_sym = sp.simplify(field/(solution[ju] + solution[jd]))
assert sp.simplify(rho_sym - rho_formula(a, b, q)) == 0
pol_sym = sp.simplify((solution[ju]-solution[jd])
                      / (solution[ju]+solution[jd]))
assert sp.simplify(pol_sym - (b-a)/(a+b+4*q)) == 0
det_sym = a*b + q*(a+b)
assert sp.simplify(solution[ju] - field*(b+2*q)/det_sym) == 0
assert sp.simplify(solution[jd] - field*(a+2*q)/det_sym) == 0
weak_sym = sp.simplify(rho_sym.subs(q, 0))
strong_sym = sp.limit(rho_sym, q, sp.oo)
assert sp.simplify(weak_sym - a*b/(a+b)) == 0
assert sp.simplify(strong_sym - (a+b)/4) == 0
weak_slope = sp.diff(rho_sym, q).subs(q, 0)
assert sp.simplify(weak_slope - (a-b)**2/(a+b)**2) == 0
strong_tail = sp.limit(q*(rho_sym-strong_sym), q, sp.oo)
assert sp.simplify(strong_tail + (a-b)**2/16) == 0
halfway = rho_sym.subs(q, (a+b)/4)
assert sp.simplify(halfway - (weak_sym+strong_sym)/2) == 0
assert sp.simplify(pol_sym.subs(q, (a+b)/4)
                   - pol_sym.subs(q, 0)/2) == 0


# Boltzmann equation on a Fermi sphere; rates are scaled so c = 1.
def sphere_resistivity(rate_up, rate_down, strength, kappa):
    nodes, weights = np.polynomial.legendre.leggauss(12)
    angles = 2*np.pi*np.arange(24)/24
    mu, phi = np.meshgrid(nodes, angles, indexing="ij")
    sine = np.sqrt(1-mu**2)
    directions = np.stack([sine*np.cos(phi), sine*np.sin(phi), mu],
                          axis=-1).reshape(-1, 3)
    w = np.repeat(weights/2, len(angles))/len(angles)
    count = len(w)
    cosine = directions @ directions.T
    flip_in = strength*np.exp(kappa*(cosine-1))*w[None, :]
    flip_out = np.diag(flip_in.sum(axis=1))
    conserve = np.eye(count) - np.tile(w, (count, 1))
    collision = np.block([
        [rate_up*conserve + flip_out, -flip_in],
        [-flip_in, rate_down*conserve + flip_out]])
    # Total charge is conserved; this term fixes its free constant to zero.
    collision += np.tile(np.concatenate([w, w]), (2*count, 1))
    drive = np.tile(directions[:, 0], 2)
    response = np.linalg.solve(collision, drive)
    current_up = 3*np.sum(w*directions[:, 0]*response[:count])
    current_down = 3*np.sum(w*directions[:, 0]*response[count:])
    return 1/(current_up+current_down)


def kernel_moments(strength, kappa):
    def kernel(x):
        return strength*np.exp(kappa*(x-1))
    w0 = quad(lambda x: kernel(x)/2, -1, 1)[0]
    w1 = quad(lambda x: x*kernel(x)/2, -1, 1)[0]
    return w0, w1


rate_up, rate_down, flip_strength = 1.0, 5.0, 3.0
w0, w1 = kernel_moments(flip_strength, 2.0)
rho_forward = sphere_resistivity(rate_up, rate_down, flip_strength, 2.0)
rho_forward_formula = rho_formula(rate_up+w0-w1, rate_down+w0-w1, w1)
assert np.isclose(rho_forward, rho_forward_formula, rtol=1e-8)
iso0, iso1 = kernel_moments(flip_strength, 0.0)
rho_isotropic = sphere_resistivity(rate_up, rate_down, flip_strength, 0.0)
r1, r2 = rate_up+iso0, rate_down+iso0
assert abs(iso1) < 1e-12
assert np.isclose(rho_isotropic, r1*r2/(r1+r2), rtol=1e-8)

# Rough example parameters, microohm cm.
r_up, r_down, mixing = 15.0, 75.0, 10.0
balance = np.array([[r_up+mixing, -mixing], [-mixing, r_down+mixing]])
currents = np.linalg.solve(balance, np.ones(2))
rho = 1/currents.sum()
share_up, share_down = currents/currents.sum()
polarization = share_up-share_down
rho_zero = rho_formula(r_up, r_down, 0.0)
rho_strong = (r_up+r_down)/4
assert np.isclose(rho, rho_formula(r_up, r_down, mixing), rtol=1e-12)


def heat(fraction):
    return (r_up*fraction**2 + r_down*(1-fraction)**2
            + mixing*(2*fraction-1)**2)


minimum = minimize_scalar(heat, bounds=(0, 1), method="bounded",
                          options={"xatol": 1e-10})
assert np.isclose(minimum.fun, rho, rtol=1e-9)
assert abs(minimum.x-share_up) < 1e-6
step = 1e-3
slope = (rho_formula(r_up, r_down, mixing+step)
         - rho_formula(r_up, r_down, mixing-step))/(2*step)
assert np.isclose(slope, polarization**2, rtol=1e-6)
heat_up = r_up*share_up**2
heat_down = r_down*share_down**2
heat_mix = mixing*polarization**2


# Unequal densities: solve force balance for drift velocities.
def rho_from_drifts(density_ratio):
    n_up = density_ratio/(1+density_ratio)
    n_down = 1/(1+density_ratio)
    friction = mixing*n_up*n_down
    forces = np.array([
        [r_up*n_up**2+friction, -friction],
        [-friction, r_down*n_down**2+friction]])
    velocities = np.linalg.solve(forces, [n_up, n_down])
    return 1/np.dot([n_up, n_down], velocities)


density_ratio = 1.2
rho_unequal = rho_from_drifts(density_ratio)
unequal_formula = ((r_up*r_down + mixing*(density_ratio*r_up
                    + r_down/density_ratio))
                   / (r_up+r_down+mixing*(2+density_ratio
                                          + 1/density_ratio)))
assert np.isclose(rho_unequal, unequal_formula, rtol=1e-12)
assert np.isclose(rho_from_drifts(1.0), rho, rtol=1e-12)

# Free-electron product of resistivity and mean free path.
density_spin = 4.5e28
k_fermi = (6*np.pi**2*density_spin)**(1/3)
rho_lambda = hbar*k_fermi/(density_spin*e**2)*1e17
path_up = rho_lambda/(r_up+mixing)
path_down = rho_lambda/(r_down+mixing)


# In-plane Boltzmann flow in alternating layers with transparent interfaces.
# Flips preserve direction. Spin labels swap from one layer to the next.
def rho_antiparallel(thickness, exchange):
    matrix = np.array([[r_up+exchange, -exchange],
                       [-exchange, r_down+exchange]])
    bulk = np.linalg.solve(matrix, np.ones(2))
    swap = np.array([[0.0, 1.0], [1.0, 0.0]])
    nodes, weights = np.polynomial.legendre.leggauss(80)
    conductivity = 0.0
    for node, weight in zip(nodes, weights):
        mu = (node+1)/2
        transfer = expm(-matrix*thickness/(rho_lambda*mu))
        start = np.linalg.solve(swap-transfer,
                                (np.eye(2)-transfer) @ bulk)
        change = swap @ start-start
        mean = np.linalg.solve(
            matrix, np.ones(2)-rho_lambda*mu*change/thickness)
        conductivity += weight/2*1.5*(1-mu**2)*mean.sum()
    return 1/conductivity


for exchange in (0.0, mixing, 40.0):
    assert np.isclose(rho_antiparallel(1e-4, exchange), rho_strong,
                      rtol=2e-3)
    assert np.isclose(rho_antiparallel(1e5, exchange),
                      rho_formula(r_up, r_down, exchange), rtol=2e-3)
mr_ideal = rho_strong/rho-1
mr_unmixed = rho_strong/rho_zero-1
mr_formula = (r_up-r_down)**2/(
    4*(r_up*r_down+mixing*(r_up+r_down)))
assert np.isclose(mr_ideal, mr_formula, rtol=1e-12)
thicknesses = [0.5, 1.0, 2.0, 4.0]
rho_layers = [rho_antiparallel(t, mixing) for t in thicknesses]
mr_layers = [value/rho-1 for value in rho_layers]
assert mr_ideal > mr_layers[0]
assert all(x > y for x, y in zip(mr_layers, mr_layers[1:]))

unit = "microohm cm"
print("BOLTZMANN TEST (scaled rates, dimensionless)")
print(f"spin-conserving rates up, down: {rate_up:.1f}, {rate_down:.1f}")
print(f"forward-weighted flips W0, W1: {w0:.5f}, {w1:.5f}")
print(f"rho from sphere, formula: {rho_forward:.6f}, "
      f"{rho_forward_formula:.6f}")
print(f"isotropic flips W0: {iso0:.5f}; |W1|: {abs(iso1):.1e}")
print(f"rho from sphere, isotropic flips: {rho_isotropic:.6f}")
print("BULK EXAMPLE")
print(f"r_up: {r_up:.1f} {unit}")
print(f"r_down: {r_down:.1f} {unit}")
print(f"mixing m: {mixing:.1f} {unit}")
print(f"r_up*r_down + m*(r_up+r_down): "
      f"{r_up*r_down+mixing*(r_up+r_down):.1f} ({unit})^2")
print(f"r_up+r_down+4m: {r_up+r_down+4*mixing:.1f} {unit}")
print(f"total resistivity: {rho:.4f} {unit} = {rho*1e-8:.4e} ohm m")
print(f"independent-channel limit: {rho_zero:.4f} {unit}")
print(f"strong-mixing limit: {rho_strong:.4f} {unit}")
print(f"crossover m: {(r_up+r_down)/4:.4f} {unit}")
print(f"increase over independent channels: {100*(rho/rho_zero-1):.2f} %")
print(f"current shares up, down: {share_up:.5f}, {share_down:.5f}")
print(f"current polarization: {polarization:.5f}")
print(f"polarization without mixing: {(r_down-r_up)/(r_up+r_down):.5f}")
print(f"d rho/dm by finite difference: {slope:.5f}")
print(f"heat/J^2, up channel: {heat_up:.4f} {unit}")
print(f"heat/J^2, down channel: {heat_down:.4f} {unit}")
print(f"heat/J^2, mixing: {heat_mix:.4f} {unit}")
print("NEGLECTED EFFECTS AND LAYERS")
for trial in (5.0, 15.0):
    print(f"rho if m = {trial:.1f} {unit}: "
          f"{rho_formula(r_up, r_down, trial):.4f} {unit}")
print(f"density ratio up/down: {density_ratio:.2f}")
print(f"rho with unequal densities: {rho_unequal:.4f} {unit}")
print(f"change from unequal densities: {100*(rho_unequal/rho-1):.2f} %")
print(f"free-electron density per spin: {density_spin:.2e} m^-3")
print(f"resistivity times mean free path: {rho_lambda:.2f} {unit} nm")
print(f"mean free path up, down: {path_up:.2f}, {path_down:.2f} nm")
print(f"ideal thin-layer magnetoresistance: {100*mr_ideal:.2f} %")
print(f"same without mixing: {100*mr_unmixed:.2f} %")
for thickness, value, ratio in zip(thicknesses, rho_layers, mr_layers):
    print(f"layer {thickness:.1f} nm: rho_AP {value:.4f} {unit}, "
          f"magnetoresistance {100*ratio:.2f} %")
print("success")
```

Running it gives:

```
BOLTZMANN TEST (scaled rates, dimensionless)
spin-conserving rates up, down: 1.0, 5.0
forward-weighted flips W0, W1: 0.73626, 0.39561
rho from sphere, formula: 1.186287, 1.186287
isotropic flips W0: 3.00000; |W1|: 0.0e+00
rho from sphere, isotropic flips: 2.666667
BULK EXAMPLE
r_up: 15.0 microohm cm
r_down: 75.0 microohm cm
mixing m: 10.0 microohm cm
r_up*r_down + m*(r_up+r_down): 2025.0 (microohm cm)^2
r_up+r_down+4m: 130.0 microohm cm
total resistivity: 15.5769 microohm cm = 1.5577e-07 ohm m
independent-channel limit: 12.5000 microohm cm
strong-mixing limit: 22.5000 microohm cm
crossover m: 22.5000 microohm cm
increase over independent channels: 24.62 %
current shares up, down: 0.73077, 0.26923
current polarization: 0.46154
polarization without mixing: 0.66667
d rho/dm by finite difference: 0.21302
heat/J^2, up channel: 8.0104 microohm cm
heat/J^2, down channel: 5.4364 microohm cm
heat/J^2, mixing: 2.1302 microohm cm
NEGLECTED EFFECTS AND LAYERS
rho if m = 5.0 microohm cm: 14.3182 microohm cm
rho if m = 15.0 microohm cm: 16.5000 microohm cm
density ratio up/down: 1.20
rho with unequal densities: 14.8082 microohm cm
change from unequal densities: -4.94 %
free-electron density per spin: 4.50e+28 m^-3
resistivity times mean free path: 126.57 microohm cm nm
mean free path up, down: 5.06, 1.49 nm
ideal thin-layer magnetoresistance: 44.44 %
same without mixing: 80.00 %
layer 0.5 nm: rho_AP 21.3591 microohm cm, magnetoresistance 37.12 %
layer 1.0 nm: rho_AP 20.4860 microohm cm, magnetoresistance 31.51 %
layer 2.0 nm: rho_AP 19.2633 microohm cm, magnetoresistance 23.67 %
layer 4.0 nm: rho_AP 17.9308 microohm cm, magnetoresistance 15.11 %
success
```
